# Cube-root electron density under compensation by triply negative vacancies: a program that tests the result

```python
"""
Result under test: fixed ionised donors N_D compensated by equilibrium V(3-)
obey n + 3*K*n**3 = N_D, so n -> (N_D/(3*K))**(1/3) for N_D >> n_star.
n: electron density; K = N_s*exp(-G_c/kT)/N_c**3; n_star = (3*K)**(-1/2).
N_s: site density; N_c: effective density of conduction states;
G_c: formation free energy of V(3-) with the Fermi level at the band edge.
Densities are in cm^-3, energies in eV, lengths in nm unless named otherwise.
Fermi level mu and all defect levels are measured from the conduction edge.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import expit

# Round model inputs
T_GROW = 1400.0
T_FREEZE = 1200.0
T_USE = 300.0
G_C = -1.0
SITES = 4.5e22
MASS_E = 0.30
MASS_H = 1.0
GAP = 5.0
EPS_R = 9.5
DONORS = 2.0e17
LEVELS = (-2.0, -2.5, -3.0)   # (2-/3-), (-/2-), (0/-)
PAIR_SITES = 12
PAIR_DISTANCE = 0.31
PAIR_BINDING = 0.50

K_B = const.k / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm


def effective_density(mass, temp):
    return 2 * (2 * np.pi * mass * const.m_e * const.k * temp
                / const.h**2)**1.5 * 1e-6


def mass_action(temp, g_c=G_C):
    return (SITES * np.exp(-g_c / (K_B * temp))
            / effective_density(MASS_E, temp)**3)


def ideal_density(donors, k_action):
    n_star = (3 * k_action)**-0.5
    y = donors / n_star
    return n_star * 2 / np.sqrt(3) * np.sinh(
        np.arcsinh(1.5 * np.sqrt(3) * y) / 3)


def local_exponent(solver, donors):
    step = 0.01
    return (np.log(solver(donors * np.exp(step)))
            - np.log(solver(donors * np.exp(-step)))) / (2 * step)


# Band occupation from the parabolic density of states and Fermi function
nodes, weights = np.polynomial.legendre.leggauss(240)
root_energy = 4.5 * (nodes + 1)
root_weight = 4.5 * weights


def band_density(mass, reduced_level, temp):
    prefactor = (2 * mass * const.m_e / const.hbar**2)**1.5 / (2 * np.pi**2)
    integral = np.sum(root_weight * 2 * root_energy**2
                      * expit(reduced_level - root_energy**2))
    return prefactor * (const.k * temp)**1.5 * integral * 1e-6


def vacancy_densities(mu, temp, g_c, levels):
    kt = K_B * temp
    w3 = np.exp(-(g_c - 3 * mu) / kt)
    w2 = w3 * np.exp((levels[0] - mu) / kt)
    w1 = w2 * np.exp((levels[1] - mu) / kt)
    w0 = w1 * np.exp((levels[2] - mu) / kt)
    return SITES * np.array([w0, w1, w2, w3]) / (1 + w0 + w1 + w2 + w3)


def full_solution(donors, g_c=G_C, levels=LEVELS):
    kt = K_B * T_GROW

    def imbalance(mu):
        n = band_density(MASS_E, mu / kt, T_GROW)
        p = band_density(MASS_H, -(mu + GAP) / kt, T_GROW)
        vac = vacancy_densities(mu, T_GROW, g_c, levels)
        return np.log(n + np.dot([0, 1, 2, 3], vac)) - np.log(donors + p)

    mu = brentq(imbalance, -GAP + 0.5, 0.5, xtol=1e-13)
    n = band_density(MASS_E, mu / kt, T_GROW)
    p = band_density(MASS_H, -(mu + GAP) / kt, T_GROW)
    return n, p, mu, vacancy_densities(mu, T_GROW, g_c, levels)


kt = K_B * T_GROW
n_c = effective_density(MASS_E, T_GROW)
k_action = mass_action(T_GROW)
n_star = (3 * k_action)**-0.5
bjerrum = COULOMB / (EPS_R * kt)
bjerrum_cm = bjerrum * 1e-7


# Equilibrium from direct minimisation of free energy, optionally with
# the Debye-Hueckel correlation free energy
def minimum_density(donors, length_cm=0.0):
    def free_energy(compensated):
        vac = donors * compensated / 3
        n = donors * (1 - compensated)
        kappa = np.sqrt(4 * np.pi * length_cm * (n + donors + 9 * vac))
        total = (vac * G_C / kt + vac * (np.log(vac / SITES) - 1)
                 + n * (np.log(n / n_c) - 1) - kappa**3 / (12 * np.pi))
        return total / donors
    found = minimize_scalar(free_energy, bounds=(1e-8, 1 - 1e-8),
                            method="bounded", options={"xatol": 1e-11})
    return donors * (1 - found.x)


for donors in (2e16, DONORS, 2e18):
    assert np.isclose(minimum_density(donors),
                      ideal_density(donors, k_action), rtol=2e-5)

# Broader statistics must reproduce the cubic in its stated regime
for donors in (1e15, 1e16, 1e17, 1e18, 1e19):
    assert np.isclose(full_solution(donors)[0],
                      ideal_density(donors, k_action), rtol=4e-3)

# Bounds are checked against polynomial roots, not the hyperbolic formula
for y in (0.1, 1.0, 10.0, 1000.0):
    roots = np.roots([1, 0, 1, -y])
    x = roots[np.argmin(abs(roots.imag))].real
    s = y**(1 / 3)
    assert s - 1 / (3 * s) < x < s

# Exponents and controls from the broader Fermi-level solution
for donors in (1e16, DONORS, 1e19):
    fraction = ideal_density(donors, k_action) / donors
    slope = local_exponent(lambda d: full_solution(d)[0], donors)
    assert abs(slope - 1 / (3 - 2 * fraction)) < 3e-3
slope_heavy = local_exponent(lambda d: full_solution(d)[0], 1e19)
assert abs(slope_heavy - 1 / 3) < 0.01
slope_double = local_exponent(
    lambda d: full_solution(d, levels=(1.0, -2.5, -3.0))[0], 1e18)
assert abs(slope_double - 0.5) < 0.01
slope_none = local_exponent(lambda d: full_solution(d, g_c=3.0)[0], 1e17)
assert abs(slope_none - 1) < 0.01
energy_ratio = full_solution(1e19, g_c=G_C + 0.1)[0] / full_solution(1e19)[0]
assert np.isclose(energy_ratio, np.exp(0.1 / (3 * kt)), rtol=0.01)


# Debye-Hueckel shift: solve u'' = u, then charge the ion from 0 to z
def cloud_potential(charge):
    count, length = 4000, 20.0
    h = length / count
    bands = np.zeros((3, count - 1))
    bands[0, 1:] = 1
    bands[1] = -2 - h**2
    bands[2, :-1] = 1
    rhs = np.zeros(count - 1)
    rhs[0] = -charge
    u = solve_banded((1, 1), bands, rhs)
    return (-3 * charge + 4 * u[0] - u[1]) / (2 * h)


for z in (1.0, 3.0):
    charges = np.linspace(0, z, 7)
    potentials = np.array([cloud_potential(q) for q in charges])
    work = np.sum((potentials[1:] + potentials[:-1]) / 2 * np.diff(charges))
    assert np.isclose(work, -z**2 / 2, rtol=1e-4)


def inverse_screening(donors, n):
    return np.sqrt(4 * np.pi * bjerrum_cm * (4 * donors - 2 * n))


def correlated_density(donors):
    def imbalance(log_n):
        n = np.exp(log_n)
        return (np.log(k_action) + 3 * log_n
                + 3 * bjerrum_cm * inverse_screening(donors, n)
                - np.log((donors - n) / 3))
    return np.exp(brentq(imbalance, np.log(donors * 1e-6),
                         np.log(donors * (1 - 1e-10)), xtol=1e-13))


n_corr = correlated_density(DONORS)
assert np.isclose(n_corr, minimum_density(DONORS, bjerrum_cm), rtol=2e-5)


# Donor-vacancy pairing
def pair_constant(binding):
    return PAIR_SITES / SITES * np.exp(binding / kt)


def paired_solution(donors, binding):
    k_pair = pair_constant(binding)

    def parts(log_n):
        n = np.exp(log_n)
        vac = k_action * n**3
        pair = k_pair * vac * donors / (1 + k_pair * vac)
        return n, vac, pair

    def imbalance(log_n):
        n, vac, pair = parts(log_n)
        return (n + 3 * vac + 3 * pair) / donors - 1

    return parts(brentq(imbalance, np.log(donors * 1e-7),
                        np.log(donors), xtol=1e-13))


point_binding = 3 * COULOMB / (EPS_R * PAIR_DISTANCE)


def paired_free_energy(logs):
    vac, pair = DONORS * np.exp(logs)
    n = DONORS - 3 * vac - 3 * pair
    free_donor = DONORS - pair
    if n <= 0 or free_donor <= 0:
        return 1e6
    total = (vac * G_C / kt + pair * (G_C - point_binding) / kt
             + vac * (np.log(vac / SITES) - 1)
             + pair * (np.log(pair / (PAIR_SITES * SITES)) - 1)
             + free_donor * (np.log(free_donor / SITES) - 1)
             + n * (np.log(n / n_c) - 1))
    return total / DONORS


start = np.log([0.1, 0.1])
for _ in range(3):
    start = minimize(paired_free_energy, start, method="Nelder-Mead",
                     options={"xatol": 1e-10, "fatol": 1e-15,
                              "maxiter": 1000}).x
n_pair_minimum = DONORS * (1 - 3 * np.sum(np.exp(start)))
n_point, v_point, p_point = paired_solution(DONORS, point_binding)
assert np.isclose(n_pair_minimum, n_point, rtol=1e-4)
plateau = (2 * pair_constant(point_binding) * k_action)**(-1 / 3)
assert np.isclose(paired_solution(1e20, point_binding)[0], plateau, rtol=3e-3)
slope_pair = local_exponent(
    lambda d: paired_solution(d, point_binding)[0], 1e20)
assert abs(slope_pair) < 3e-3
n_weak, v_weak, p_weak = paired_solution(DONORS, PAIR_BINDING)


def log_pair_ratio(binding):
    _, vac, pair = paired_solution(DONORS, binding)
    return np.log(pair / vac)


equal_binding = brentq(log_pair_ratio, 0.0, 2.5)

# Cooling with the vacancy density fixed; isolated hydrogenic donors with
# only their ground state counted, so recapture is underestimated
n = ideal_density(DONORS, k_action)
vacancies = (DONORS - n) / 3
acceptors = 3 * vacancies
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
donor_binding = rydberg * MASS_E / EPS_R**2
kt_use = K_B * T_USE
n_c_use = effective_density(MASS_E, T_USE)
ionisation = n_c_use / 2 * np.exp(-donor_binding / kt_use)
linear = acceptors + ionisation
n_use = (-linear + np.sqrt(linear**2 + 4 * ionisation
                           * (DONORS - acceptors))) / 2


def use_imbalance(mu):
    electrons = band_density(MASS_E, mu / kt_use, T_USE)
    ionised = DONORS / (1 + 2 * np.exp((mu + donor_binding) / kt_use))
    return (electrons + acceptors - ionised) / DONORS


mu_use = brentq(use_imbalance, -1.0, 0.2, xtol=1e-13)
assert np.isclose(n_use, band_density(MASS_E, mu_use / kt_use, T_USE),
                  rtol=0.01)

# Neglected effects at the growth temperature
n_full, holes, mu_full, charge_states = full_solution(DONORS)
mu = kt * np.log(n / n_c)
n_fermi = band_density(MASS_E, mu / kt, T_GROW)
neutral_odds = 2 * np.exp((mu + donor_binding) / kt)
neutral_fraction = neutral_odds / (1 + neutral_odds)
n_freeze = ideal_density(DONORS, mass_action(T_FREEZE))
n_shifted = ideal_density(DONORS, mass_action(T_GROW, G_C + 0.1))
asymptote = (DONORS / (3 * k_action))**(1 / 3)
kappa = inverse_screening(DONORS, n_corr)

print(f"Growth temperature: {T_GROW:.0f} K; kT: {kt:.5f} eV")
print(f"G_c: {G_C:.2f} eV; site density: {SITES:.2e} cm^-3")
print(f"Electron, hole masses: {MASS_E:.2f}, {MASS_H:.2f} m_e")
print(f"Gap: {GAP:.1f} eV; relative permittivity: {EPS_R:.1f}")
print(f"Level (2-/3-) from band edge: {LEVELS[0]:.1f} eV")
print(f"N_c: {n_c:.4e} cm^-3")
print(f"K: {k_action:.4e} cm^6")
print(f"n_star: {n_star:.4e} cm^-3")
print(f"Donor density: {DONORS:.2e} cm^-3")
print(f"N_D/n_star: {DONORS / n_star:.3f}")
print(f"Electron density, cubic: {n:.4e} cm^-3")
print(f"Vacancy density: {vacancies:.4e} cm^-3")
print(f"Free-electron fraction: {n / DONORS:.4f}")
print(f"Cube-root asymptote: {asymptote:.4e} cm^-3")
print(f"Asymptote excess over cubic: {100 * (asymptote / n - 1):.2f} %")
print(f"Local exponent: {1 / (3 - 2 * n / DONORS):.4f}")
print(f"Fermi level from band edge: {mu:.4f} eV")
print(f"Actual formation free energy: {G_C - 3 * mu:.4f} eV")
print("Table: N_D, n (cm^-3), exponent, n/asymptote")
for donors in (1e15, 1e16, 1e17, 1e18, 1e19):
    value = ideal_density(donors, k_action)
    limit = (donors / (3 * k_action))**(1 / 3)
    exponent = 1 / (3 - 2 * value / donors)
    print(f"{donors:.0e}  {value:.4e}  {exponent:.4f}  {value / limit:.4f}")
print(f"Full-statistics exponent at 1e19 cm^-3: {slope_heavy:.4f}")
print(f"Control exponents, V(2-) / none: {slope_double:.4f} / {slope_none:.4f}")
print(f"n for G_c raised by 0.1 eV: {n_shifted:.4e} cm^-3")
print(f"Full-statistics n: {n_full:.4e} cm^-3")
print(f"Degeneracy change of n at fixed mu: {100 * (n_fermi / n - 1):.3f} %")
print(f"Hole density: {holes:.2e} cm^-3")
print(f"V(2-)/V(3-): {charge_states[2] / charge_states[3]:.2e}")
print(f"Donor binding, hydrogenic: {donor_binding:.4f} eV")
print(f"Neutral donors at growth: {100 * neutral_fraction:.3f} %")
print(f"Bjerrum length: {bjerrum:.3f} nm")
print(f"Screening length: {1e7 / kappa:.3f} nm")
print(f"V(3-) correlation shift: {4.5 * bjerrum_cm * kappa:.3f} kT")
print(f"n with correlation: {n_corr:.4e} cm^-3")
print(f"Correlation change of n: {100 * (n_corr / n - 1):.2f} %")
print(f"Exponent with correlation: {local_exponent(correlated_density, DONORS):.4f}")
print(f"Pair sites: {PAIR_SITES}; distance: {PAIR_DISTANCE:.2f} nm")
print(f"Binding for equal pairs and vacancies: {equal_binding:.3f} eV")
print(f"Pair/vacancy at {PAIR_BINDING:.2f} eV: {p_weak / v_weak:.4f}")
print(f"n at {PAIR_BINDING:.2f} eV binding: {n_weak:.4e} cm^-3")
print(f"Point-charge binding: {point_binding:.3f} eV")
print(f"Pair/vacancy, point charge: {p_point / v_point:.3f}")
print(f"n, point-charge binding: {n_point:.4e} cm^-3")
print(f"Pair-limited plateau: {plateau:.4e} cm^-3")
print(f"n if equilibrated to {T_FREEZE:.0f} K: {n_freeze:.4e} cm^-3")
print(f"Free electrons at {T_USE:.0f} K: {n_use:.4e} cm^-3")
print(f"Net electrons recaptured: {100 * (1 - n_use / n):.2f} %")
print("finished without a failed check")
```

It prints:

```
Growth temperature: 1400 K; kT: 0.12064 eV
G_c: -1.00 eV; site density: 4.50e+22 cm^-3
Electron, hole masses: 0.30, 1.00 m_e
Gap: 5.0 eV; relative permittivity: 9.5
Level (2-/3-) from band edge: -2.0 eV
N_c: 4.1568e+19 cm^-3
K: 2.4932e-33 cm^6
n_star: 1.1563e+16 cm^-3
Donor density: 2.00e+17 cm^-3
N_D/n_star: 17.297
Electron density, cubic: 2.8414e+16 cm^-3
Vacancy density: 5.7195e+16 cm^-3
Free-electron fraction: 0.1421
Cube-root asymptote: 2.9903e+16 cm^-3
Asymptote excess over cubic: 5.24 %
Local exponent: 0.3682
Fermi level from band edge: -0.8793 eV
Actual formation free energy: 1.6378 eV
Table: N_D, n (cm^-3), exponent, n/asymptote
1e+15  9.9268e+14  0.9856  0.1941
1e+16  7.2038e+15  0.6413  0.6539
1e+17  2.1861e+16  0.3902  0.9211
1e+18  5.0262e+16  0.3449  0.9830
1e+19  1.0976e+17  0.3358  0.9963
Full-statistics exponent at 1e19 cm^-3: 0.3355
Control exponents, V(2-) / none: 0.5002 / 1.0000
n for G_c raised by 0.1 eV: 3.6834e+16 cm^-3
Full-statistics n: 2.8407e+16 cm^-3
Degeneracy change of n at fixed mu: -0.024 %
Hole density: 3.71e+05 cm^-3
V(2-)/V(3-): 9.24e-05
Donor binding, hydrogenic: 0.0452 eV
Neutral donors at growth: 0.198 %
Bjerrum length: 1.256 nm
Screening length: 9.189 nm
V(3-) correlation shift: 0.615 kT
n with correlation: 2.4949e+16 cm^-3
Correlation change of n: -12.20 %
Exponent with correlation: 0.2952
Pair sites: 12; distance: 0.31 nm
Binding for equal pairs and vacancies: 1.206 eV
Pair/vacancy at 0.50 eV: 0.0034
n at 0.50 eV binding: 2.8384e+16 cm^-3
Point-charge binding: 1.467 eV
Pair/vacancy, point charge: 7.400
n, point-charge binding: 1.4350e+16 cm^-3
Pair-limited plateau: 1.5798e+16 cm^-3
n if equilibrated to 1200 K: 1.4599e+16 cm^-3
Free electrons at 300 K: 1.8566e+16 cm^-3
Net electrons recaptured: 34.66 %
finished without a failed check
```
